# The g Shifts of Tetragonal d9 Ions from Spin-Orbit Coupling: a program that tests the result

```python
"""
Result under test: for a tetragonal d9 ion with its hole in x2-y2,
    g_par  = g_e - 8*lam/gap_par,   g_perp = g_e - 2*lam/gap_perp,
to first order in the spin-orbit constant lam of lam*L.S, with lam = -zeta.
zeta     : one-electron spin-orbit constant (positive for a real ion)
gap_par  : excitation energy of the hole from x2-y2 to xy
gap_perp : excitation energy of the hole from x2-y2 to xz or yz
Reference: diagonalization in all ten nine-electron determinants of the d shell,
with g read from the splitting of the lowest doublet in a small magnetic field.
Hartree atomic units: the Bohr magneton is 1/2.
"""
import numpy as np
from scipy.constants import physical_constants

G_E = abs(physical_constants["electron g factor"][0])
TESLA = physical_constants["atomic unit of mag. flux density"][0]
MU_B = 0.5

# One-electron orbital angular momentum from ladder operators, m = 2,1,0,-1,-2
m_values = np.array([2, 1, 0, -1, -2])
raising = np.zeros((5, 5), complex)
for k in range(1, 5):
    m = m_values[k]
    raising[k - 1, k] = np.sqrt(6 - m * (m + 1))
lowering = raising.conj().T
l_complex = [(raising + lowering) / 2, (raising - lowering) / 2j,
             np.diag(m_values).astype(complex)]

# Real d orbitals as columns in the m basis
X2Y2, XY, XZ, YZ, Z2 = range(5)
r = 1 / np.sqrt(2)
real_orbitals = np.array([
    [r, 0, 0, 0, r],
    [-1j * r, 0, 0, 0, 1j * r],
    [0, -r, 0, r, 0],
    [0, 1j * r, 0, 1j * r, 0],
    [0, 0, 1, 0, 0]], complex).T
l_real = [real_orbitals.conj().T @ a @ real_orbitals for a in l_complex]
s_half = [np.array([[0, 1], [1, 0]], complex) / 2,
          np.array([[0, -1j], [1j, 0]], complex) / 2,
          np.array([[1, 0], [0, -1]], complex) / 2]


def nine_electron(one_body):
    """Matrix of a one-body operator between determinants labelled by the hole."""
    size = 10
    matrix = np.zeros((size, size), complex)
    for hole in range(size):
        for source in range(size):
            if source == hole:
                continue
            matrix[hole, hole] += one_body[source, source]
            # electron moves source -> hole, passing the electrons in between
            sign = (-1) ** (abs(source - hole) - 1)
            matrix[source, hole] += sign * one_body[hole, source]
    return matrix


L = [nine_electron(np.kron(a, np.eye(2))) for a in l_real]
S = [nine_electron(np.kron(np.eye(5), a)) for a in s_half]
SPIN_ORBIT = nine_electron(sum(np.kron(a, b) for a, b in zip(l_real, s_half)))


def levels(orbital_energies, zeta, axis, field, orbital_zeeman=True):
    h = nine_electron(np.kron(np.diag(orbital_energies), np.eye(2)))
    h = h + zeta * SPIN_ORBIT
    h = h + MU_B * field * (G_E * S[axis] + orbital_zeeman * L[axis])
    return np.linalg.eigvalsh(h)


def g_value(orbital_energies, zeta, axis, orbital_zeeman=True):
    field = 1e-5
    e = levels(orbital_energies, zeta, axis, field, orbital_zeeman)
    return (e[1] - e[0]) / (MU_B * field)


def g_slope(orbital_energies, axis, orbital_zeeman=True):
    step = 3e-5
    plus = g_value(orbital_energies, step, axis, orbital_zeeman)
    minus = g_value(orbital_energies, -step, axis, orbital_zeeman)
    return (plus - minus) / (2 * step)


# Model parameters in hartree
zeta, gap_par, gap_perp, gap_z2 = 0.003, 0.06, 0.07, 0.05
photon = 1.5e-6
lam = -zeta
energies = np.array([0, -gap_par, -gap_perp, -gap_perp, -gap_z2])

# Angular momentum algebra checks the determinant signs; then lam = -zeta
assert np.allclose(L[0] @ L[1] - L[1] @ L[0], 1j * L[2])
assert np.allclose(S[0] @ S[1] - S[1] @ S[0], 1j * S[2])
L_dot_S = sum(a @ b for a, b in zip(L, S))
lam_over_zeta = (np.trace(SPIN_ORBIT @ L_dot_S) / np.trace(L_dot_S @ L_dot_S)).real
assert np.allclose(SPIN_ORBIT, -L_dot_S)

# Ladder-operator matrix elements against Cartesian differentiation
expected = np.zeros((3, 5), complex)
expected[0, YZ], expected[1, XZ], expected[2, XY] = -1j, -1j, 2j
for axis in range(3):
    assert np.allclose(l_real[axis][:, X2Y2], expected[axis])

# Sum over excited orbitals
Lambda = np.zeros((3, 3), complex)
for i in range(3):
    for j in range(3):
        for n in (XY, XZ, YZ, Z2):
            Lambda[i, j] += (l_real[i][X2Y2, n] * l_real[j][n, X2Y2]
                             / (energies[X2Y2] - energies[n]))
assert np.allclose(Lambda, np.diag([1 / gap_perp, 1 / gap_perp, 4 / gap_par]))

# Linear coefficients from full diagonalization
coef_par = g_slope(energies, 2) * gap_par
coef_perp = g_slope(energies, 0) * gap_perp
coef_perp_y = g_slope(energies, 1) * gap_perp
assert abs(coef_par - 8) < 1e-3
assert abs(coef_perp - 2) < 1e-3 and abs(coef_perp_y - 2) < 1e-3

# The z2 level has no influence on the linear shifts
moved = energies.copy()
moved[Z2] = -0.09
assert abs(g_slope(moved, 2) * gap_par - 8) < 1e-3
assert abs(g_slope(moved, 0) * gap_perp - 2) < 1e-3

# Either operator alone gives no linear shift
no_orbital = [g_slope(energies, axis, False) for axis in (2, 0)]
assert max(abs(x) for x in no_orbital) < 1e-2
for axis in range(3):
    assert abs(g_value(energies, 0.0, axis) - G_E) < 1e-6

# Energy terms quadratic in the field and quadratic in spin-orbit coupling
base = levels(energies, 0, 2, 0)[0]
test_field, test_zeta = 1e-3, 1e-4
for axis in (0, 2):
    shift = np.mean(levels(energies, 0, axis, test_field)[:2]) - base
    predicted = -(MU_B * test_field) ** 2 * Lambda[axis, axis].real
    assert abs(shift / predicted - 1) < 2e-3
zero_field = levels(energies, test_zeta, 2, 0)
so_shift = zero_field[0] - base
so_predicted = -test_zeta ** 2 * np.trace(Lambda).real / 4
assert abs(so_shift / so_predicted - 1) < 1e-2
assert abs(zero_field[1] - zero_field[0]) < 1e-13

# Contrast: hole in z2
gap_contrast = 0.07
contrast = np.array([-0.05, -0.06, -gap_contrast, -gap_contrast, 0])
contrast_par = g_slope(contrast, 2) * gap_contrast
contrast_perp = g_slope(contrast, 0) * gap_contrast
assert abs(contrast_par) < 1e-3 and abs(contrast_perp - 6) < 1e-3


def first_order(z):
    return G_E + 8 * z / gap_par, G_E + 2 * z / gap_perp


def errors(z):
    formula = first_order(z)
    return np.array([g_value(energies, z, 2) - formula[0],
                     g_value(energies, z, 0) - formula[1]])


# Neglected terms are quadratic: halving zeta divides the error by about four
error_ratio = errors(3e-4) / errors(1.5e-4)
assert np.all(abs(error_ratio - 4) < 0.2)

g_par, g_perp = first_order(zeta)
full_par, full_perp = g_value(energies, zeta, 2), g_value(energies, zeta, 0)
half_par, half_perp = first_order(zeta / 2)
err, err_half = errors(zeta), errors(zeta / 2)

print(f"free-electron g_e = {G_E:.6f}")
print(f"zeta = {zeta:.4f} hartree, lambda = {lam:.4f} hartree")
print(f"lambda/zeta from nine-electron matrices = {lam_over_zeta:.6f}")
print(f"gap_par (xy) = {gap_par:.3f} hartree")
print(f"gap_perp (xz,yz) = {gap_perp:.3f} hartree")
print(f"gap to z2 hole = {gap_z2:.3f} hartree")
print(f"lambda/gap_par = {lam/gap_par:.5f}, lambda/gap_perp = {lam/gap_perp:.5f}")
print(f"Lambda_zz = {Lambda[2,2].real:.4f} 1/hartree")
print(f"Lambda_xx = {Lambda[0,0].real:.4f} 1/hartree")
print(f"coefficient of zeta/gap_par in g_par, diagonalized = {coef_par:.5f}")
print(f"coefficient of zeta/gap_perp in g_perp, diagonalized = {coef_perp:.5f}")
print(f"dg_par/dzeta without orbital Zeeman = {no_orbital[0]:.1e} 1/hartree")
print(f"dg_perp/dzeta without orbital Zeeman = {no_orbital[1]:.1e} 1/hartree")
print(f"z2 hole: coefficients par = {abs(contrast_par):.5f}, perp = {contrast_perp:.5f}")
print(f"first-order shifts: par = {g_par-G_E:.5f}, perp = {g_perp-G_E:.5f}")
print(f"first-order g_par = {g_par:.5f}, g_perp = {g_perp:.5f}")
print(f"diagonalized g_par = {full_par:.5f}, g_perp = {full_perp:.5f}")
print(f"diagonalized minus first order: par = {err[0]:.5f}, perp = {err[1]:.5f}")
print(f"zeta/2 = {zeta/2:.4f} hartree")
print(f"zeta/2: first-order g_par = {half_par:.5f}, g_perp = {half_perp:.5f}")
print(f"zeta/2: diagonalized minus first order: par = {err_half[0]:.5f}, "
      f"perp = {err_half[1]:.5f}")
print(f"error ratio on halving a small zeta: par = {error_ratio[0]:.3f}, "
      f"perp = {error_ratio[1]:.3f}")
print(f"photon energy = {photon:.2e} hartree")
for name, g in (("par", g_par), ("perp", g_perp)):
    resonance = photon / (MU_B * g)
    print(f"resonance field {name}, first-order g = {resonance:.4e} a.u. "
          f"= {resonance*TESLA:.4f} T")
print("success")
```

It prints:

```
free-electron g_e = 2.002319
zeta = 0.0030 hartree, lambda = -0.0030 hartree
lambda/zeta from nine-electron matrices = -1.000000
gap_par (xy) = 0.060 hartree
gap_perp (xz,yz) = 0.070 hartree
gap to z2 hole = 0.050 hartree
lambda/gap_par = -0.05000, lambda/gap_perp = -0.04286
Lambda_zz = 66.6667 1/hartree
Lambda_xx = 14.2857 1/hartree
coefficient of zeta/gap_par in g_par, diagonalized = 8.00000
coefficient of zeta/gap_perp in g_perp, diagonalized = 2.00000
dg_par/dzeta without orbital Zeeman = 8.5e-06 1/hartree
dg_perp/dzeta without orbital Zeeman = 1.7e-05 1/hartree
z2 hole: coefficients par = 0.00000, perp = 6.00000
first-order shifts: par = 0.40000, perp = 0.08571
first-order g_par = 2.40232, g_perp = 2.08803
diagonalized g_par = 2.38623, g_perp = 2.07793
diagonalized minus first order: par = -0.01609, perp = -0.01010
zeta/2 = 0.0015 hartree
zeta/2: first-order g_par = 2.20232, g_perp = 2.04518
zeta/2: diagonalized minus first order: par = -0.00379, perp = -0.00252
error ratio on halving a small zeta: par = 4.031, perp = 4.004
photon energy = 1.50e-06 hartree
resonance field par, first-order g = 1.2488e-06 a.u. = 0.2935 T
resonance field perp, first-order g = 1.4368e-06 a.u. = 0.3377 T
success
```
